\section*{How far can oxidation slow down the diffusion of Sb in Si?}

\subsection*{Question}

I am trying to estimate how strongly dry oxidation at 1100\,$^\circ$C can slow the spreading of a buried Sb layer in Si. My notes split the diffusivity into an interstitial part and a vacancy part, with a ``fractional interstitial component'' $f_I$, and then state that the slowing-down has a limit which depends on $f_I$ and on nothing else.

I don't see where this limit comes from. If oxidation injects self-interstitials and these remove vacancies, why can't I suppress the diffusion as much as I like by injecting more? For which $f_I$ does injection slow the dopant down at all? And if I measure a slowing-down, what does it tell me about $f_I$?

\subsection*{Answer}

Injection closes the vacancy route and opens the interstitial route at the same time. With $s_I$ the self-interstitial concentration divided by its equilibrium value, the vacancy part falls as $1/s_I$ while the interstitial part grows as $s_I$. Their sum has a minimum, $2\sqrt{f_I(1-f_I)}$ times the equilibrium diffusivity. Here is the derivation, starting with what it assumes.

\subsubsection*{Premises and notation}

Let $C_A$ be the concentration of substitutional dopant atoms, $C_I$ that of self-interstitials and $C_V$ that of vacancies. A star marks thermal equilibrium at the process temperature, and
\begin{equation}
s_I=\frac{C_I}{C_I^*},\qquad s_V=\frac{C_V}{C_V^*}.
\end{equation}
An inert anneal has $s_I=s_V=1$. I assume the following.

\begin{enumerate}
\item The dopant moves as a mobile species $AI$, formed with a self-interstitial, or as a mobile species $AV$, formed with a vacancy. Isolated substitutional atoms do not move. Whether $AI$ is a bound pair or a dopant atom on an interstitial site makes no difference below, since both form from one $A$ and one $I$.
\item The reactions $A+I\rightleftharpoons AI$ and $A+V\rightleftharpoons AV$ are in local equilibrium, and the mobile species are a small fraction of the dopant.
\item The doping is low compared with the intrinsic carrier density at the process temperature, and the charge states are in electronic equilibrium. The Fermi level is then uniform, there is no built-in field, and each species has fixed charge-state fractions. All concentrations are sums over charge states, with constant effective coefficients.
\item $s_I$ and $s_V$ are uniform across the dopant layer. They may change with time.
\item Oxidation supplies self-interstitials, so that $s_I\ge 1$.
\item Both routes contribute at equilibrium: $0<f_I<1$, with $f_I$ defined in step 2.
\end{enumerate}

\subsubsection*{Step 1: the diffusivity}

The law of mass action for the two reactions gives
\begin{equation}
C_{AI}=K_I C_A C_I,\qquad C_{AV}=K_V C_A C_V .
\label{eq:mass}
\end{equation}
Let $d_{AI}$ and $d_{AV}$ be the diffusivities of the mobile species. The dopant flux is
\begin{equation}
J=-d_{AI}\frac{\partial C_{AI}}{\partial x}-d_{AV}\frac{\partial C_{AV}}{\partial x}.
\end{equation}
Because $C_I$ and $C_V$ are uniform, the derivatives act on $C_A$ alone:
\begin{equation}
J=-\left(d_{AI}K_IC_I+d_{AV}K_VC_V\right)\frac{\partial C_A}{\partial x}.
\end{equation}
The conserved quantity is the total dopant concentration $C_T=C_A(1+\varepsilon)$ with $\varepsilon=K_IC_I+K_VC_V$. Since $\varepsilon$ is uniform, $\partial C_A/\partial x=(1+\varepsilon)^{-1}\,\partial C_T/\partial x$. Premise 2 says $\varepsilon\ll1$, so the factor is set to 1. Conservation then reads
\begin{equation}
\frac{\partial C_T}{\partial t}=D\,\frac{\partial^2 C_T}{\partial x^2},
\qquad D=d_{AI}K_IC_I+d_{AV}K_VC_V .
\label{eq:D}
\end{equation}

\subsubsection*{Step 2: the fractional interstitial component}

At equilibrium the two terms of $D$ are $D_I^*=d_{AI}K_IC_I^*$ and $D_V^*=d_{AV}K_VC_V^*$, with sum $D^*$. Define
\begin{equation}
f_I=\frac{D_I^*}{D_I^*+D_V^*},\qquad 1-f_I=\frac{D_V^*}{D_I^*+D_V^*}.
\end{equation}
So $f_I$ is the share of the \emph{equilibrium} diffusivity carried by interstitials. Away from equilibrium the first term of $D$ is $D_I^*s_I$ and the second is $D_V^*s_V$. Dividing by $D^*$ gives
\begin{equation}
\frac{D}{D^*}=f_I\,s_I+(1-f_I)\,s_V .
\label{eq:ratio}
\end{equation}

\subsubsection*{Step 3: how the two defects are tied together}

Interstitials and vacancies annihilate and are created in pairs. Annihilation goes at the rate $k\,C_IC_V$. Creation starts from perfect lattice sites, so for dilute defects its rate does not depend on $C_I$ or $C_V$. At equilibrium the two rates balance, which fixes the creation rate at $k\,C_I^*C_V^*$. The net recombination rate is therefore
\begin{equation}
R=k\,C_I^*C_V^*\,(s_Is_V-1).
\end{equation}
If this reaction is in local equilibrium as well, then $R=0$ and
\begin{equation}
s_I\,s_V=1 .
\label{eq:product}
\end{equation}
This is the extra premise behind the limit in your notes. Without a relation between $s_I$ and $s_V$, the lowest value that equation \eqref{eq:ratio} allows for $s_I\ge1$ and $s_V\ge0$ is $D/D^*=f_I$, at $s_I=1$ and $s_V=0$. Equation \eqref{eq:product} excludes this combination and leads to the minimum derived next.

\subsubsection*{Step 4: the minimum}

Write $s$ for $s_I$ and insert $s_V=1/s$ in \eqref{eq:ratio}:
\begin{equation}
\rho(s)=\frac{D}{D^*}=f_I\,s+\frac{1-f_I}{s}.
\label{eq:rho}
\end{equation}
Both terms are positive and their product $f_I(1-f_I)$ does not depend on $s$. Completing the square gives
\begin{equation}
\rho(s)=2\sqrt{f_I(1-f_I)}+\left(\sqrt{f_I\,s}-\sqrt{\frac{1-f_I}{s}}\,\right)^{2}.
\label{eq:square}
\end{equation}
The square is never negative, and it vanishes when $f_I s=(1-f_I)/s$. Hence
\begin{equation}
\boxed{\;\rho_{\min}=2\sqrt{f_I(1-f_I)}\quad\text{at}\quad s_{\min}=\sqrt{\frac{1-f_I}{f_I}}\;}
\label{eq:min}
\end{equation}
At the minimum the two routes carry equal parts of the flux. Injecting beyond $s_{\min}$ adds more interstitial transport than it removes vacancy transport, which is why you can't suppress the diffusion as much as you like.

\subsubsection*{Step 5: when does injection slow the dopant down?}

For a small supersaturation the slope at $s=1$ decides:
\begin{equation}
\rho'(s)=f_I-\frac{1-f_I}{s^2},\qquad \rho'(1)=2f_I-1 .
\end{equation}
The diffusivity initially falls if $f_I<1/2$ and initially rises if $f_I>1/2$. For a supersaturation of any size, subtract 1 from \eqref{eq:rho} and factorise:
\begin{equation}
\rho(s)-1=\frac{(s-1)\left[f_I\,s-(1-f_I)\right]}{s}.
\label{eq:factor}
\end{equation}
Take $s>1$, so that the sign is that of the bracket.

\begin{itemize}
\item If $f_I<1/2$, the bracket is negative for $s<(1-f_I)/f_I$. The dopant is retarded in the window
\begin{equation}
1<s<\frac{1-f_I}{f_I}=s_{\min}^2 ,
\end{equation}
and enhanced above it. The strongest retardation sits at the geometric mean of the two ends.
\item If $f_I\ge1/2$, then $f_Is>f_I\ge1-f_I$ and the bracket is positive. Injection of interstitials enhances the diffusion at every $s>1$. The minimum \eqref{eq:min} then lies at $s_{\min}\le1$, where interstitial injection does not lead.
\end{itemize}

So a retardation under interstitial injection proves $f_I<1/2$.

\subsubsection*{Step 6: what if recombination lags behind?}

Suppose annihilation outruns creation, so that $R>0$ and $p=s_Is_V>1$. Then $s_V=p/s_I$, and \eqref{eq:ratio} becomes
\begin{equation}
\frac{D}{D^*}=f_I\,s_I+\frac{(1-f_I)\,p}{s_I}\;\ge\;2\sqrt{p\,f_I(1-f_I)} ,
\end{equation}
by the same completion of the square. At a given $s_I$ the ratio is larger than for $p=1$. The floor \eqref{eq:min} thus remains a lower bound, and the conclusion $f_I<1/2$ from an observed retardation survives, as long as $p\ge1$.

\subsubsection*{Step 7: from a measured profile to a bound on $f_I$}

A profile records the whole anneal, during which $s_I$ may vary. Take a buried layer whose dopant does not reach the surface, with variance $\sigma^2$ about its centre $x=0$. Multiply \eqref{eq:D} by $x^2$ and integrate by parts twice. The boundary terms vanish, and
\begin{equation}
\frac{d\sigma^2}{dt}=2D(t),\qquad \sigma^2(t)=\sigma_0^2+2\int_0^{t}D(t')\,dt' .
\label{eq:var}
\end{equation}
Compare an oxidised and an inert piece after the same time at the same temperature:
\begin{equation}
r=\frac{\sigma_{\rm ox}^2-\sigma_0^2}{\sigma_{\rm inert}^2-\sigma_0^2}=\frac{1}{t}\int_0^t\frac{D(t')}{D^*}\,dt' .
\end{equation}
The integrand is at least $\rho_{\min}$ at each moment, so its average obeys $r\ge 2\sqrt{f_I(1-f_I)}$ too. Squaring and using $4f_I(1-f_I)=1-(1-2f_I)^2$ gives
\begin{equation}
(1-2f_I)^2\ge 1-r^2 .
\end{equation}
If $r<1$ under interstitial injection, the integrand was below 1 at some moment, so step 5 gives $1-2f_I>0$. Taking the positive root,
\begin{equation}
\boxed{\;f_I\le\frac{1-\sqrt{1-r^2}}{2}\;}
\label{eq:bound}
\end{equation}
This bound needs no knowledge of $s_I$. If $s_I$ is known, constant and above 1, and \eqref{eq:product} holds, you get $f_I$ itself by solving \eqref{eq:rho} with $\rho=r$:
\begin{equation}
f_I=\frac{r\,s_I-1}{s_I^2-1}.
\label{eq:solve}
\end{equation}

\subsubsection*{Numerical illustration: a buried Sb layer at 1100\,$^\circ$C}

Treat the layer as a model dopant with assumed parameters: $f_I=0.04$, equilibrium diffusivity $D^*=1$ nm$^2$/s, and a constant supersaturation $s_I=2.5$ during dry oxidation. The initial rms width is $\sigma_0=30$ nm and the anneal lasts 7200 s. The results belong to this model.

First, the limits set by $f_I$. From \eqref{eq:min},
\begin{equation}
s_{\min}=4.90,\qquad \rho_{\min}=0.392,
\end{equation}
and the retardation window ends at $s_I=24.0$. The assumed supersaturation lies inside the window and below $s_{\min}$, so a somewhat stronger injection would retard the layer further.

Next, the actual ratio. The vacancy concentration drops to $s_V=1/s_I=0.400$ of its equilibrium value. The interstitial term in \eqref{eq:rho} is 0.100 and the vacancy term is 0.384, which add up to
\begin{equation}
\frac{D}{D^*}=0.484.
\end{equation}

With \eqref{eq:var} the final rms widths are
\begin{equation}
\sigma_{\rm inert}=124\ \text{nm},\qquad \sigma_{\rm ox}=88.7\ \text{nm}.
\end{equation}
At the optimum supersaturation, held for the whole anneal, the width would still reach 80.9 nm. Under the stated premises, no amount of injection keeps this layer narrower than that for this anneal.

Finally, read the experiment backwards. Someone who knows the three widths, but neither $f_I$ nor $s_I$, finds $r=0.484$ and concludes from \eqref{eq:bound} that
\begin{equation}
f_I\le 0.0625.
\end{equation}
The value put into the model satisfies this. Adding the value of $s_I$ and using \eqref{eq:solve} recovers $f_I=0.0400$.